# Cancellation-free electron and hole densities from nondegenerate charge neutrality: test program

```python
"""
Result under test: for net ionised doping N (either sign) and intrinsic density ni,
the equations n - p = N and n*p = ni^2 are solved to full floating-point accuracy by
    major = |N|/2 + hypot(|N|/2, ni),   minor = ni*(ni/major),
while the naive root minor = (-|N| + sqrt(N^2 + 4 ni^2))/2 has a relative error
bounded only by u*(2 + major/minor) and becomes exactly zero for |N| > ni*sqrt(8/u)
if N^2 is rounded before 4 ni^2 is added (no fused multiply-add).
n, p: electron and hole densities (cm^-3); u = 2^-53: unit roundoff.
Nc, Nv: effective densities of states (cm^-3); Eg: band gap (eV); kT in eV.
Silicon parameters are rough typical values.
"""
import math
import random
import mpmath as mp
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 80
U = 2.0 ** -53
K_EV = k_joule / e_charge
NC300, NV300 = 2.8e19, 3.1e19
EG0, VARSHNI_A, VARSHNI_B = 1.17, 4.73e-4, 636.0


def bands(T):
    """Return Nc, Nv, Eg, kT, ni at temperature T in kelvin."""
    scale = (T / 300.0) ** 1.5
    nc, nv = NC300 * scale, NV300 * scale
    eg = EG0 - VARSHNI_A * T * T / (T + VARSHNI_B)
    kt = K_EV * T
    return nc, nv, eg, kt, math.sqrt(nc * nv) * math.exp(-eg / (2 * kt))


def stable(N, ni):
    half = abs(N) / 2
    major = half + math.hypot(half, ni)
    minor = ni * (ni / major)
    return (major, minor) if N >= 0 else (minor, major)


def naive(N, ni):
    root = math.sqrt(N * N + 4 * ni * ni)
    return (N + root) / 2, (-N + root) / 2


def precise(N, ni):
    """Quadratic roots with 80 digits, where cancellation does no harm."""
    N, ni = mp.mpf(N), mp.mpf(ni)
    root = mp.sqrt(N * N + 4 * ni * ni)
    return (N + root) / 2, (-N + root) / 2


def rel_error(value, reference):
    return float(abs(mp.mpf(value) / reference - 1))


def neutrality_by_bisection(N, T):
    """Find the Fermi level from band densities alone; return n, p, (EF-Ei)/kT."""
    nc, nv, eg, kt, _ = bands(T)
    gap = mp.mpf(eg) / mp.mpf(kt)

    def level(net):
        low, high = mp.mpf(-20), gap + 20
        for _ in range(240):
            mid = (low + high) / 2
            if nc * mp.exp(mid - gap) - nv * mp.exp(-mid) > net:
                high = mid
            else:
                low = mid
        return (low + high) / 2

    y = level(mp.mpf(N))
    return nc * mp.exp(y - gap), nv * mp.exp(-y), y - level(mp.mpf(0))


# Stable densities, Fermi level and defect weights against the bisection.
# Tolerance 1e-12 covers rounding of the exponent in the double-precision ni.
T_COLD, T_ROOM, T_PROC = 233.15, 300.0, 1273.15
N_DEV, N_PROC = 1e17, 3e19
for T, size in ((T_COLD, N_DEV), (T_ROOM, 3e10), (T_PROC, N_PROC)):
    ni = bands(T)[4]
    for N in (size, -size):
        n_ref, p_ref, x_ref = neutrality_by_bisection(N, T)
        n, p = stable(N, ni)
        assert rel_error(n, n_ref) < 1e-12 and rel_error(p, p_ref) < 1e-12
        assert abs(math.asinh(N / (2 * ni)) - float(x_ref)) < 1e-12
        assert rel_error(p / ni, mp.exp(-x_ref)) < 1e-12
        assert rel_error(n / ni, mp.exp(x_ref)) < 1e-12

# Rounding-error bounds on random inputs of both signs.
random.seed(7)
worst_major = worst_minor = worst_naive_ratio = 0.0
SAMPLES = 4000
for _ in range(SAMPLES):
    ni = 10 ** random.uniform(-8, 19)
    N = random.choice((-1, 1)) * ni * 10 ** random.uniform(-3, 15)
    exact_minor, exact_major = sorted(precise(N, ni))
    minor, major = sorted(stable(N, ni))
    worst_major = max(worst_major, rel_error(major, exact_major) / U)
    worst_minor = max(worst_minor, rel_error(minor, exact_minor) / U)
    bad_minor = naive(N, ni)[1 if N > 0 else 0]
    bound = U * (2 + float(exact_major / exact_minor))
    worst_naive_ratio = max(worst_naive_ratio, rel_error(bad_minor, exact_minor) / bound)
assert worst_major <= 3.0 + 1e-6
assert worst_minor <= 5.0 + 1e-6
assert worst_naive_ratio <= 1.0 + 1e-6

# Guaranteed total loss above the threshold.
ZERO_RATIO = math.sqrt(8 / U)
for _ in range(SAMPLES):
    ni = 10 ** random.uniform(-8, 12)
    N = ni * ZERO_RATIO * 1.0001 * 10 ** random.uniform(0, 3)
    assert naive(N, ni)[1] == 0.0 and naive(-N, ni)[0] == 0.0

# Condition numbers by numerical differentiation of the logarithm.
for N, ni in ((2.0, 1.0), (50.0, 1.0)):
    n, p = precise(N, ni)
    slope_N = mp.diff(lambda t: mp.log(precise(mp.exp(t), ni)[1]), mp.log(N))
    slope_ni = mp.diff(lambda t: mp.log(precise(N, mp.exp(t))[1]), mp.log(ni))
    assert abs(slope_N + N / (n + p)) < 1e-15
    assert abs(slope_ni - 2 * n / (n + p)) < 1e-15


def fermi_half(eta):
    """Normalised Fermi-Dirac integral of order 1/2, tending to exp(eta)."""
    def integrand(t):
        return t * t * math.exp(-t * t) / (1 + math.exp(eta - t * t))
    value = quad(integrand, 0, 9, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return 4 / math.sqrt(math.pi) * math.exp(eta) * value


def fermi_dirac_densities(N, T):
    nc, nv, eg, kt, _ = bands(T)
    gap = eg / kt

    def charge(eta):
        return nc * fermi_half(eta) - nv * fermi_half(-eta - gap) - N
    eta = brentq(charge, -gap - 5, 5, xtol=1e-12)
    return nc * fermi_half(eta), nv * fermi_half(-eta - gap)


def ionised(total, dos, depth, degeneracy, kt):
    """Majority density from the dopant ground level alone.

    Minority carriers and excited dopant states are ignored; the excited states
    can lower the ionised fraction noticeably, for phosphorus in particular.
    """
    boost = degeneracy * math.exp(depth / kt) / dos
    root = brentq(lambda c: c / total - 1 / (1 + boost * c), 0, total, xtol=1e3)
    closed = 2 * total / (1 + math.sqrt(1 + 4 * total * boost))
    assert abs(root / closed - 1) < 1e-9
    return closed


def narrowing(N):
    """Slotboom-de Graaff band-gap narrowing in eV, rough coefficients."""
    log = math.log(abs(N) / 1e17)
    return 0.009 * (log + math.sqrt(log * log + 0.5))


print(f"unit roundoff u = {U:.4e}")
print(f"worst stable errors: majority {worst_major:.2f} u, minority {worst_minor:.2f} u")
print(f"worst naive error / its bound = {worst_naive_ratio:.3f} ({SAMPLES} samples)")
print(f"|N|/ni for naive bound near 1: {1 / math.sqrt(U):.3e}")
print(f"|N|/ni for certain naive zero: {ZERO_RATIO:.3e}")
print(f"inputs at 300 K: Nc = {NC300:.1e}, Nv = {NV300:.1e} cm^-3")
print(f"Varshni gap: {EG0} eV, {VARSHNI_A:.2e} eV/K, {VARSHNI_B:.0f} K")
for T in (T_COLD, T_ROOM, T_PROC):
    nc, nv, eg, kt, ni = bands(T)
    print(f"T = {T:.2f} K: kT = {kt:.5f} eV, Eg = {eg:.4f} eV, ni = {ni:.4e} cm^-3")
    print(f"   Nc = {nc:.3e}, Nv = {nv:.3e} cm^-3")

nc, nv, eg, kt, ni = bands(T_COLD)
print(f"cold device, |N|/ni = {N_DEV / ni:.3e}")
for N in (N_DEV, -N_DEV):
    n, p = stable(N, ni)
    bad_n, bad_p = naive(N, ni)
    assert min(bad_n, bad_p) == 0.0 and bad_n - bad_p - N == 0.0
    print(f"N = {N:+.1e} cm^-3: stable n = {n:.4e}, p = {p:.4e} cm^-3")
    print(f"   naive n = {bad_n:.4e}, p = {bad_p:.4e} cm^-3")
    print(f"   naive n-p-N = {bad_n - bad_p - N:.1f} cm^-3, np/ni^2 = {bad_n * bad_p / ni**2:.1f}")
    print(f"   EF-Ei = {kt * math.asinh(N / (2 * ni)):+.4f} eV")

ni_room = bands(T_ROOM)[4]
print("300 K sweep, n-type: N, stable p, naive p (cm^-3), rel. error, bound")
for N in (3e13, 3e15, 3e16, 3e17, 3e18):
    n, p = stable(N, ni_room)
    bad = naive(N, ni_room)[1]
    error = rel_error(bad, precise(N, ni_room)[1])
    print(f"   {N:.0e}  {p:.5e}  {bad:.5e}  {error:.2e}  {U * (2 + n / p):.2e}")

N = -3e17
n, p = stable(N, ni_room)
bad_n = naive(N, ni_room)[0]
one_root_p = ni_room * ni_room / bad_n
minor_shift = bad_n / n - 1
major_shift = one_root_p / p - 1
assert abs(major_shift + minor_shift / (1 + minor_shift)) < 1e-12
print(f"300 K, N = {N:.0e} cm^-3, one root for n, then p = ni^2/n:")
print(f"   n = {bad_n:.4e} (error {100 * minor_shift:+.2f} %)")
print(f"   p = {one_root_p:.4e} (error {100 * major_shift:+.2f} %), stable p = {p:.4e} cm^-3")

kt_proc, ni_proc = bands(T_PROC)[3:]
for N in (N_PROC, -N_PROC):
    n, p = stable(N, ni_proc)
    bad = min(naive(N, ni_proc))
    error = rel_error(bad, min(precise(N, ni_proc)))
    print(f"1000 C, N = {N:+.0e}: n = {n:.4e}, p = {p:.4e} cm^-3")
    print(f"   n/ni = {n / ni_proc:.4f}, p/ni = {p / ni_proc:.4f}, naive error {error:.1e}")

# Sizes of neglected physical effects on the minority density.
n, p = stable(N_DEV, ni)
fd_p = fermi_dirac_densities(N_DEV, T_COLD)[1]
first_order = -N_DEV / (math.sqrt(8) * nc)
assert abs((fd_p / p - 1) / first_order - 1) < 0.01
donor = ionised(N_DEV, nc, 0.045, 2, kt)
acceptor = ionised(N_DEV, nv, 0.045, 4, kt)
gap_shift = narrowing(N_DEV)
warmer = (bands(T_COLD + 1)[4] / ni) ** 2
print("neglected effects, cold device, change of minority density (dopants: ground level only):")
print(f"   Fermi-Dirac statistics (n-type) {100 * (fd_p / p - 1):+.3f} %")
print(f"   P level 0.045 eV: ionised {100 * donor / N_DEV:.1f} %, p {100 * (N_DEV / donor - 1):+.1f} %")
print(f"   B level 0.045 eV: ionised {100 * acceptor / N_DEV:.1f} %, n {100 * (N_DEV / acceptor - 1):+.1f} %")
print(f"   gap narrowing {1000 * gap_shift:.2f} meV: {100 * (math.exp(gap_shift / kt) - 1):+.1f} %")
print(f"   temperature 1 K higher: {100 * (warmer - 1):+.1f} %")

p_proc = stable(N_PROC, ni_proc)[1]
fd_proc = fermi_dirac_densities(N_PROC, T_PROC)[1]
shift_proc = narrowing(N_PROC)
ni_narrow = ni_proc * math.exp(shift_proc / (2 * kt_proc))
p_narrow = stable(N_PROC, ni_narrow)[1]
print("neglected effects, 1000 C, n-type, change of p:")
print(f"   Fermi-Dirac statistics {100 * (fd_proc / p_proc - 1):+.2f} %")
print(f"   gap narrowing {1000 * shift_proc:.1f} meV (extrapolated): factor {p_narrow / p_proc:.2f}")
print("all tests passed")
```

Running it gives:

```
unit roundoff u = 1.1102e-16
worst stable errors: majority 1.74 u, minority 2.47 u
worst naive error / its bound = 0.911 (4000 samples)
|N|/ni for naive bound near 1: 9.491e+07
|N|/ni for certain naive zero: 2.684e+08
inputs at 300 K: Nc = 2.8e+19, Nv = 3.1e+19 cm^-3
Varshni gap: 1.17 eV, 4.73e-04 eV/K, 636 K
T = 233.15 K: kT = 0.02009 eV, Eg = 1.1404 eV, ni = 9.5363e+06 cm^-3
   Nc = 1.918e+19, Nv = 2.124e+19 cm^-3
T = 300.00 K: kT = 0.02585 eV, Eg = 1.1245 eV, ni = 1.0561e+10 cm^-3
   Nc = 2.800e+19, Nv = 3.100e+19 cm^-3
T = 1273.15 K: kT = 0.10971 eV, Eg = 0.7684 eV, ni = 7.7627e+18 cm^-3
   Nc = 2.448e+20, Nv = 2.710e+20 cm^-3
cold device, |N|/ni = 1.049e+10
N = +1.0e+17 cm^-3: stable n = 1.0000e+17, p = 9.0942e-04 cm^-3
   naive n = 1.0000e+17, p = 0.0000e+00 cm^-3
   naive n-p-N = 0.0 cm^-3, np/ni^2 = 0.0
   EF-Ei = +0.4636 eV
N = -1.0e+17 cm^-3: stable n = 9.0942e-04, p = 1.0000e+17 cm^-3
   naive n = 0.0000e+00, p = 1.0000e+17 cm^-3
   naive n-p-N = 0.0 cm^-3, np/ni^2 = 0.0
   EF-Ei = -0.4636 eV
300 K sweep, n-type: N, stable p, naive p (cm^-3), rel. error, bound
   3e+13  3.71798e+06  3.71798e+06  1.30e-10  8.96e-10
   3e+15  3.71798e+04  3.71798e+04  8.70e-07  8.96e-06
   3e+16  3.71798e+03  3.71800e+03  5.85e-06  8.96e-04
   3e+17  3.71798e+02  3.84000e+02  3.28e-02  8.96e-02
   3e+18  3.71798e+01  0.00000e+00  1.00e+00  8.96e+00
300 K, N = -3e+17 cm^-3, one root for n, then p = ni^2/n:
   n = 3.8400e+02 (error +3.28 %)
   p = 2.9047e+17 (error -3.18 %), stable p = 3.0000e+17 cm^-3
1000 C, N = +3e+19: n = 3.1890e+19, p = 1.8896e+18 cm^-3
   n/ni = 4.1081, p/ni = 0.2434, naive error 5.0e-16
1000 C, N = -3e+19: n = 1.8896e+18, p = 3.1890e+19 cm^-3
   n/ni = 0.2434, p/ni = 4.1081, naive error 5.0e-16
neglected effects, cold device, change of minority density (dopants: ground level only):
   Fermi-Dirac statistics (n-type) -0.184 %
   P level 0.045 eV: ionised 91.8 %, p +9.0 %
   B level 0.045 eV: ionised 86.7 %, n +15.3 %
   gap narrowing 6.36 meV: +37.3 %
   temperature 1 K higher: +30.5 %
neglected effects, 1000 C, n-type, change of p:
   Fermi-Dirac statistics -4.45 %
   gap narrowing 103.1 meV (extrapolated): factor 2.37
all tests passed
```
